Question: When does one stray island short two selectively grown lines?

I grow a film by atomic layer deposition on two parallel lines whose tops are flush with the surface between them. That surface carries an inhibitor, but a few nuclei get through. My comb test structure has a total gap length of 1 m and a gap width of 20 nm, and I want a film of 6 nm. Let me assume 10⁵ nuclei per cm² in the gap. Is there a thickness below which a single island cannot connect the lines? And how does the risk scale with thickness, density, length and gap?

Answer:

A single island cannot bridge while the film thickness h is below a quarter of the gap width w. For w/4 < h < w/2, the probability that at least one island bridges by itself is

P₁ = 1 − exp[−nL(4h − w)],

where n is the number of nuclei per unit area and L is the gap length. For your comb this gives P₁ = 0.982. The threshold w/4 belongs to single islands. Chains of two or more islands can close the gap earlier, and a bound on them is derived below.

1. Premises

• The gap is straight and uniform, and a folded comb is treated as one gap of length L.
• The nuclei are points, all present when growth starts. They are scattered independently and uniformly (a Poisson process of areal density n), and none appear later.
• Lines and nuclei grow at the same rate and isotropically. At thickness h, the deposit fills every point above the surface that lies within h of a line or a nucleus.
• "Bridge" means geometric contact from one line's film to the other's.

2. Where the factor 4 comes from

Let x be the distance of a nucleus from the left line, so 0 < x < w. At thickness h the left film has spread to h and the right film to w − h. The island covers x − h to x + h. It touches both films if

x − h ≤ h and x + h ≥ w − h,

which means w − 2h ≤ x ≤ 2h.

This window has width 2h − (w − 2h) = 4h − w. It opens at h = w/4 in the middle of the gap and fills the whole gap at h = w/2, where the two films meet without help.

The expected number of nuclei in the window is

m = nL(4h − w).

The probability of finding none in a Poisson process is exp(−m), which gives P₁.

3. Dimensional analysis

The quantities n, L, w and h contain one dimension, length. Four quantities therefore leave three independent groups:

η = h/w, the relative thickness
N = nwL, the mean number of nuclei in the gap
κ = nw², the mean number in a square of side w

In these groups m = N(4η − 1), so

P₁ = 1 − exp[−N(4η − 1)] for 1/4 < η < 1/2.

The group κ has dropped out, because one island bridges without regard to its neighbours. It returns when islands cooperate. For your comb, N = 20 and κ = 4.00 × 10⁻⁷.

4. Thickness: small and large

Just above the threshold, m is small and

P₁ = m − m²/2 + …

The risk starts linearly in the excess thickness h − w/4, with slope 4nL. The first correction is negative because two bridging islands still make one failure.

Near the other end, put h = w/2 − δ. The probability that no single island bridges is then

exp(−N + 4nLδ) = exp(−N)·(1 + 4nLδ + …).

At δ = 0 a fraction exp(−N) of gaps is still free of single-island bridges. The films themselves now meet, so the closing probability jumps to 1 by that amount.

Let H₁ be the thickness at which a gap closes, either through one island or through direct merging. Its mean is the integral of the survival probability over h:

⟨H₁⟩ = w/4 + ∫ exp[−nL(4h − w)] dh, from h = w/4 to w/2
     = (w/4)·[1 + (1 − exp(−N))/N].

The two limits are

N small: ⟨H₁⟩ = (w/2)·(1 − N/4 + N²/12 − …)
N large: ⟨H₁⟩ = (w/4)·(1 + 1/N), up to a term of relative order exp(−N)/N.

Few nuclei leave the closing thickness near w/2, and many nuclei pull it down to w/4. The mean lies halfway between these values, at 3w/8, when (1 − exp(−N))/N = 1/2. That happens at N = 1.59.

The median is simpler. Setting m = ln 2 gives

h₅₀ = w/4 + ln 2/(4nL), if N ≥ ln 2.

For N < ln 2 the median is w/2, because more than half of the gaps survive until the films merge.

5. Density and length

In P₁, density and length appear as the product nL. For small nL, P₁ is proportional to each of them, with relative correction −m/2. For large nL, the survival probability falls exponentially and the median excess over w/4 shrinks as 1/(nL).

Survival probabilities of separate lengths multiply. A short monitor can therefore look clean while a long comb fails. At your thickness and density, a gap of 1 mm has P₁ = 0.00399, against 0.982 for the full comb.

6. Gap width

Hold n, L and h fixed and vary w. There are three ranges:

w > 4h: no single island bridges.
w = 4h − δ, with δ small: P₁ = nLδ − (nLδ)²/2 + …
w = 2h + δ, with δ small: 1 − P₁ = exp(−2nLh)·(1 + nLδ + …)

For w ≤ 2h the films have merged.

Since m = nL(4h − w), a thickness increase raises m four times as much as an equal narrowing of the gap. One factor of 2 comes from the island and the film both growing. The other comes from the window opening on both sides.

7. When islands cooperate

A chain of k islands can cross the gap if its k + 1 links, each at most 2h long, can span w. This requires

h > w/[2(k + 1)].

One island needs w/4, two need w/6, three need w/8. The single-island threshold is therefore not a safe thickness for arbitrarily long gaps. Take any fixed h > 0 and choose k large enough to satisfy the inequality. A segment of length w then contains a bridging chain with some positive probability. Disjoint segments are independent, so the probability of a bridge somewhere tends to 1 as L → ∞.

Pairs can be counted explicitly for w/6 < h < w/4. Let s be the separation of the two nuclei across the gap. The left one must lie within 2h of the left line, and the right one within 2h of the right line. This leaves a range s − (w − 4h) for the position of the left nucleus. Along the gap, their offset may lie anywhere between −√(4h² − s²) and +√(4h² − s²). Assign each pair to the position of its left nucleus along L, and let partners lie beyond the ends. The expected number is

M₂ = 2n²L ∫ (s − a)·√(b² − s²) ds, from s = a to b,

with a = w − 4h and b = 2h. The integral gives

M₂ = n²L·{(2/3)(b² − a²)^(3/2) − a·[b² arccos(a/b) − a√(b² − a²)]}.

A gap with real ends has at most this many. The two limits of the range are instructive:

h slightly above w/6: M₂ ≈ (8/15)·n²L·√(2w/3)·(6h − w)^(5/2)
h = w/4: M₂ = n²Lw³/12 = κN/12.

The pair count starts with a 5/2 power, whereas the single-island count starts linearly. A pair must be favourably placed across the gap and also nearly aligned along it. The first limit follows from replacing √(b² − s²) by √[2b(b − s)] near s = b, with b → w/3.

A bound covers all longer chains too. The first nucleus can be anywhere in the gap, and each later one must lie in a disc of radius 2h around its predecessor. The expected number of k-island chains is thus at most N·q^(k−1), where q = 4πnh². Summing from k = 2 for q < 1 gives, for w/4 < h < w/2,

P₁ ≤ P(any bridge) ≤ P₁ + Nq/(1 − q).

For your comb at 6 nm, the added term is 9.05 × 10⁻⁶. Within these premises, P₁ is therefore the total bridging probability to that absolute accuracy.

8. Where the crossovers lie

There are two useful crossovers.

First, N = ln 2 separates a median set by direct merging from one set by single islands:

n_A = ln 2/(wL) = 3470 cm⁻².

Second, κN/12 = 1 marks the density at which one bridging pair is expected at h = w/4, before any single island can bridge:

n_B = √[12/(Lw³)] = 1.22 × 10⁸ cm⁻².

Their ratio is

n_B/n_A = √(12L/w)/ln 2,

which equals 3.53 × 10⁴ here. The interval between them widens as the square root of L/w. Your assumed density lies inside it.

The same conditions can be read as crossovers in the other parameters, with your remaining values held fixed:

Length: L_A = ln 2/(nw) = 3.47 cm, and L_B = 12/(n²w³) = 1500 km.
Gap: w_A = ln 2/(nL) = 0.693 nm, and w_B = [12/(n²L)]^(1/3) = 2290 nm.

Two other assumed densities show what happens outside the interval:

• At 1000 cm⁻², N = 0.200. This is below ln 2, so the median of H₁ is w/2 = 10 nm.
• At 2.00 × 10⁸ cm⁻², the single-island median lies 8.66 × 10⁻⁵ nm above w/4. But the expected number of bridging pairs at w/4 is already 2.67, so P₁ alone cannot be taken as the total risk there.

9. Numbers for your comb

The single-island threshold is w/4 = 5 nm, and direct merging comes at w/2 = 10 nm. With your assumed density, the median closing thickness is 5.173 nm and the mean is 5.250 nm.

At four thicknesses, the expected number m of bridging islands and the probability exp(−m) that there are none are:

h = 5.1 nm: m = 0.400, exp(−m) = 0.670
h = 5.5 nm: m = 2, exp(−m) = 0.135
h = 6 nm: m = 4, exp(−m) = 0.0183
h = 7.0 nm: m = 8, exp(−m) = 3.35 × 10⁻⁴

In deposition cycles, assume a growth per cycle g of 0.1 nm on lines and islands alike. Each full cycle between w/4 and w/2 then adds 4nLg = 0.400 to m, and multiplies the single-island survival probability by 0.670.

Now turn the formula round. For a tolerated single-island risk p, the conditions are

n ≤ −ln(1 − p)/[L(4h − w)] at fixed h,
h ≤ w/4 − ln(1 − p)/(4nL) at fixed n,

the second as long as its right-hand side stays below w/2. With p = 1 %, your film of 6 nm requires n ≤ 251 cm⁻². If the density stays at 10⁵ cm⁻² instead, the thickness may exceed w/4 by 0.00251 nm.

10. Why area selectivity can look excellent while the comb fails

Define the selectivity as S = (θ_g − θ_i)/(θ_g + θ_i), where θ_g and θ_i are the covered fractions of the growth surface and the inhibited surface. Take θ_g = 1. On a wide inhibited area with the same n, a point stays bare if no nucleus lies within h of it, so

θ_i = 1 − exp(−πnh²).

For your values, 1 − S = 2.26 × 10⁻⁷, while the comb has P₁ = 0.982. The coverage exponent multiplies n by one island's footprint, πh². The bridging exponent multiplies n by the area of the whole dangerous strip, L(4h − w). The ratio of these two areas is 3.54 × 10⁷.

So the scaling variable for this failure is nL(4h − w). At your target thickness, reducing the risk means lowering n, shortening L, or bringing 4h − w closer to zero. Below w/4 the single-island risk vanishes, and what remains is the chain risk, whose pair part at w/4 has an expected count of 6.67 × 10⁻⁷ for your comb.